# Band Masses in the Roughness-Limited Mobility of a Hard-Wall Well

## Problem

Electrons occupy the lowest subband of a well with impenetrable walls at \(z=0\) and \(z=L\). The bands are parabolic, with principal masses \(m_z\) across the well and \(m_x,m_y\) in its plane. The upper wall is rough and lies at \(z=L+\Delta(\mathbf r)\), where \(\mathbf r=(x,y)\), \(\langle\Delta(\mathbf r)\rangle=0\) and

\[
\langle\Delta(\mathbf r)\Delta(0)\rangle=\Delta^2e^{-r^2/\Lambda^2}.
\]

Without an argument, \(\Delta\) is the rms height; \(\Lambda\) is the correlation length. Neglect screening, intervalley scattering and transitions to higher subbands, and treat the roughness to first Born order.

1. Find the mobility when the correlation length is short compared with the electron wavelength. How does each mass enter, and what happens for an isotropic band?
2. How short may \(\Lambda\) be, and how long, before the result fails?
3. Evaluate it for a thin (001) silicon film with \(L=2.5\) nm, \(\Delta=0.2\) nm, \(\Lambda=1.2\) nm at 300 K, and judge the approximations.

## Hints

**Hint 1.** The wave function must vanish on the displaced wall. Expand this condition about \(z=L\), then use Green's identity with a flat-wall state.

**Hint 2.** If all final states on an energy contour are equally likely, what is their mean velocity?

**Hint 3.** For the lower limit on \(\Lambda\), carry the boundary condition to second order. A correction that varies quickly along the wall decays quickly away from it.

## Solution

### The matrix element

The flat-wall states, for in-plane area \(A\), are

\[
\Phi_{\mathbf k}=\frac{e^{i\mathbf k\cdot\mathbf r}}{\sqrt A}\,\varphi(z),\qquad
\varphi(z)=\sqrt{\frac2L}\sin\frac{\pi z}{L},\qquad
E_1=\frac{\pi^2\hbar^2}{2m_zL^2}.
\]

Let \(\Psi\), with energy \(E\), be a state of the rough well, continued smoothly to \(z=L\) where the wall has moved inward. To first order, \(\Psi(L+\Delta(\mathbf r))=0\) gives

\[
\Psi(L)=-\Delta(\mathbf r)\,\partial_z\Psi(L).
\]

Now take a flat-wall state \(\Phi_{\mathbf k'}\) with energy \(E'\) and integrate over \(0<z<L\). With periodic boundary conditions in the plane, only the \(z\) derivatives leave a boundary term:

\[
(E-E')\langle\Phi_{\mathbf k'}|\Psi\rangle
=-\frac{\hbar^2}{2m_z}\int d^2r\,
\Big[\Phi^*_{\mathbf k'}\partial_z\Psi-(\partial_z\Phi^*_{\mathbf k'})\Psi\Big]_0^L .
\]

Both functions vanish at \(z=0\), and \(\Phi_{\mathbf k'}\) also vanishes at \(z=L\). Inserting \(\Psi(L)\) leaves

\[
(E-E')\langle\Phi_{\mathbf k'}|\Psi\rangle
=-\frac{\hbar^2}{2m_z}\int d^2r\,
(\partial_z\Phi^*_{\mathbf k'})\,\Delta(\mathbf r)\,\partial_z\Psi\Big|_{z=L}.
\]

A perturbation \(V\) would give \((E-E')\langle\Phi_{\mathbf k'}|\Psi\rangle=\langle\Phi_{\mathbf k'}|V|\Psi\rangle\). The right side therefore acts as the matrix element. In first order replace \(\Psi\) by \(\Phi_{\mathbf k}\) and use \(\varphi'(L)^2=2\pi^2/L^3\):

\[
M_{\mathbf k'\mathbf k}=-\frac FA\,\Delta_{\mathbf q},\qquad
F=\frac{\pi^2\hbar^2}{m_zL^3}=\left|\frac{dE_1}{dL}\right|,
\]

with \(\mathbf q=\mathbf k'-\mathbf k\) and \(\Delta_{\mathbf q}=\int d^2r\,\Delta(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}\). The quantity \(F\) is the force of the electron on the wall. The minus sign says that an outward displacement lowers the energy. Nothing here required \(qL\) to be small.

This was tested on a strip of width \(L[1+0.004\cos Gx]\). First-order theory predicts a zone-boundary gap of \(F\) times the amplitude \(0.004L\). Diagonalization for \(GL=1,2,4\) gave between 0.9995 and 1.0000 of this value.

### The scattering rate

The roughness spectrum is the Fourier transform of the correlation function:

\[
S(q)=\Delta^2\int d^2r\,e^{-r^2/\Lambda^2}e^{-i\mathbf q\cdot\mathbf r}
=\pi\Delta^2\Lambda^2e^{-q^2\Lambda^2/4}.
\]

Since \(\langle|\Delta_{\mathbf q}|^2\rangle=A\,S(q)\), we have \(\langle|M|^2\rangle=F^2S(q)/A\). Elastic scattering changes the wave vector by at most the diameter of the energy contour. If \(k\Lambda\ll1\) on the whole contour, then \(S(q)\simeq S(0)=\pi\Delta^2\Lambda^2\).

The final states keep their spin and valley. Their density follows from \(k_i=\sqrt{m_i}\,u_i\), which turns the elliptic contour into a circle:

\[
\int\!\frac{d^2k}{(2\pi)^2}\,\delta(E-E_{\mathbf k})
=\frac{\sqrt{m_xm_y}}{(2\pi)^2}\int_0^\infty\!2\pi u\,du\;
\delta\!\left(E-\frac{\hbar^2u^2}{2}\right)
=\frac{m_d}{2\pi\hbar^2},
\]

where \(m_d=\sqrt{m_xm_y}\) and energies are counted from \(E_1\). The golden rule gives

\[
\frac1\tau=\frac{2\pi}{\hbar}F^2S(0)\frac{m_d}{2\pi\hbar^2}
=\frac{F^2S(0)m_d}{\hbar^3}
=\frac{\pi^5\hbar\,\Delta^2\Lambda^2m_d}{m_z^2L^6}.
\]

This rate does not depend on energy.

### From rate to mobility

Apply a field \(\mathcal E\) along \(x\) to electrons of charge \(-e\). With transition rate \(W_{\mathbf k\mathbf k'}\), the linearized Boltzmann equation for the change \(\delta f\) of the equilibrium occupation \(f_0\) is

\[
-e\mathcal E\,v_x\frac{\partial f_0}{\partial E}
=-\frac{\delta f_{\mathbf k}}{\tau}+\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,\delta f_{\mathbf k'} .
\]

Try \(\delta f=e\mathcal E\tau v_x\,\partial f_0/\partial E\). For \(S(q)=S(0)\), \(W\) is the same for every pair of states on a contour. The last sum is then proportional to the mean of \(v_x\) over the contour. It vanishes because \(v_x\) is odd in \(\mathbf k\), on an ellipse as on a circle, so the trial solution is correct.

Use \(v_x\,\partial f_0/\partial E=\hbar^{-1}\partial f_0/\partial k_x\) in the current density and integrate by parts:

\[
j_x=-\frac eA\sum v_x\,\delta f
=-\frac{e^2\tau\mathcal E}{\hbar A}\sum v_x\frac{\partial f_0}{\partial k_x}
=\frac{e^2\tau\mathcal E}{\hbar A}\sum f_0\frac{\partial v_x}{\partial k_x}
=\frac{ne^2\tau}{m_x}\mathcal E .
\]

Here \(n\) is the density per area and \(\partial v_x/\partial k_x=\hbar/m_x\). Thus \(\mu=e\tau/m_c\), with \(m_c=m_x\) for this field direction. For equally filled valleys with their ellipses turned by 90 degrees, the average is \(1/m_c=\tfrac12(1/m_x+1/m_y)\). Inserting \(\tau\),

\[
\boxed{\;\mu=\frac{e\,L^6}{\pi^5\hbar\,\Delta^2\Lambda^2}\;\frac{m_z^2}{m_c\,m_d}\;}
\]

The factor \(m_z^2\) comes from the squared force: a heavy electron has less confinement energy to be modulated. One in-plane mass counts final states, the other measures inertia. For an isotropic band \(m_z=m_c=m_d\), and the mass cancels at fixed \(L\), \(\Delta\) and \(\Lambda\). Within these assumptions temperature and density do not enter either.

The formula was tested against numerical solutions of the Boltzmann equation for five mass sets, three of them isotropic with masses from 0.05 to 1 \(m_0\), where \(m_0\) is the free-electron mass. With \(\Lambda=0.02\) nm and \(\Delta\Lambda=0.24\) nm² held fixed, the ratio to the formula lay between 1.0000 and 1.0008. Such a small \(\Lambda\) tests the transport algebra within the Born approximation; it does not describe a physical surface.

### The upper limit on the correlation length

On a circular contour \(q^2=2k^2(1-\cos\theta)\), and momentum relaxation weights each scattering angle by \(1-\cos\theta\). To first order in \(k^2\Lambda^2\), with the bar an angular mean,

\[
\frac{\tau}{\tau_{\rm tr}}
=\overline{(1-\cos\theta)\left[1-\tfrac12k^2\Lambda^2(1-\cos\theta)\right]}
=1-\tfrac34k^2\Lambda^2,
\]

because \(\overline{(1-\cos\theta)^2}=1+\tfrac12\). The mobility at this energy is larger than the short-correlation value by the factor \(1+\tfrac34k^2\Lambda^2\).

For nondegenerate electrons of in-plane mass \(m\), the mobility average has the weight \(E\,e^{-E/k_BT}\), whose mean energy is \(2k_BT\). Hence \(k^2=2mE/\hbar^2\) averages to \(4mk_BT/\hbar^2\), and the factor becomes \(1+3mk_BT\Lambda^2/\hbar^2\). A mass dependence returns, since heavier electrons at the same temperature have shorter wavelengths.

### The lower limit on the correlation length

Write \(\Psi=\varphi+\chi_1+\chi_2\) for an electron with \(k\simeq0\), omitting the common in-plane normalization. Since \(\varphi''(L)=0\), the boundary condition gives

\[
\chi_1(L)=-\varphi'(L)\Delta(\mathbf r),\qquad
\chi_2(L)=-\Delta(\mathbf r)\,\partial_z\chi_1(L).
\]

Let the in-plane mass be \(m_\parallel\). At energy \(E_1\), a Fourier component of \(\chi_1\) varies as \(\sinh\kappa z\), with \(\kappa^2=(m_z/m_\parallel)q^2-\pi^2/L^2\). Its slope at the wall is \(\kappa\coth\kappa L\) times its value, which tends to \(q\sqrt{m_z/m_\parallel}\) for rapid roughness. Let \(\hat\kappa\) multiply each component by this factor. Then

\[
\chi_1(L)+\chi_2(L)=-\varphi'(L)\left[\Delta(\mathbf r)-\Delta(\mathbf r)\,\hat\kappa\Delta(\mathbf r)\right].
\]

The electron sees the bracket as its wall. The mean of \(\Delta\hat\kappa\Delta\) is positive and narrows the well; its fluctuations scatter. For Gaussian-distributed heights, the two cross pairings of \(\Delta\hat\kappa\Delta\) contribute equally at long wavelength, so its spectrum is

\[
2\frac{m_z}{m_\parallel}\int\!\frac{d^2q}{(2\pi)^2}\,q^2S(q)^2
=\frac{m_z}{m_\parallel}\,\pi\Delta^4\Lambda^4\int_0^\infty\!q^3e^{-q^2\Lambda^2/2}dq
=2\pi\frac{m_z}{m_\parallel}\Delta^4,
\]

where the last integral is \(2/\Lambda^4\). Relative to \(S(0)\), this is \(2(m_z/m_\parallel)\Delta^2/\Lambda^2\). Interference between first and third order has the same order in \(\Delta\), so the ratio measures the size of the neglected terms and is not a correction factor. Besides \(\Delta\ll L\), the short-correlation law therefore needs

\[
\Delta\sqrt{m_z/m_\parallel}\ll\Lambda\ll1/k .
\]

### The silicon film

Take rough silicon masses of 0.916 and 0.19 \(m_0\). In the two valleys with their heavy axis along \(z\), \(m_z=0.916\,m_0\) and \(m_c=m_d=0.19\,m_0\). The confinement energy is 65.7 meV, so \(F=2E_1/L=52.5\) meV/nm.

For an isotropic band, \(L^6/(\Delta^2\Lambda^2)=244.1/0.0576=4238\) nm². Division by \(\pi^5=306.0\) gives 13.85 nm², and multiplication by \(e/\hbar=1.519\times10^{15}\) V⁻¹s⁻¹ gives

\[
\mu_{\rm iso}=0.0210\ \mathrm{m^2/Vs}=210\ \mathrm{cm^2/Vs}.
\]

The silicon mass factor is \((0.916/0.19)^2=23.2\), so \(\mu\simeq4900\) cm²/Vs, with \(\tau=0.53\) ps. If both walls are equally rough and uncorrelated, the rates add and the mobility halves to about 2450 cm²/Vs.

The window is open, but not wide. At \(E=k_BT\), \(k\Lambda=0.43\), and the first correction above gives a factor \(1+1.5(0.43)^2=1.28\). The Boltzmann equation with the full spectrum, at a density of \(10^{12}\) cm⁻², gives 1.36. For isotropic masses of 0.067 and 0.5 \(m_0\), in the nondegenerate regime with the same roughness, the factors are 1.10 and 2.22: at room temperature the cancellation is already off by a factor of two. At the other end, the rapid-roughness estimate puts the second-order spectrum at 27% of the first-order one. In the same second-order estimate the mean narrowing, \(\langle\Delta\hat\kappa\Delta\rangle=\sqrt{m_z/m_\parallel}\int d^2q\,q\,S(q)/(2\pi)^2=\sqrt{\pi m_z/m_\parallel}\,\Delta^2/\Lambda\approx0.13\) nm per rough wall, would alone reduce \(L^6\) by about a quarter for one wall and by about half for two.

These parameters lie in the rough range of thin silicon films between oxides, but such films break several assumptions:

- Static screening raises the finite-\(\Lambda\) mobility by a factor of 1.4 or 2.3, for a uniform medium with the permittivity of silicon (11.7) or oxide (3.9).
- A 3.1 eV barrier with oxide mass 0.5 \(m_0\) softens the wall and raises the mobility by a factor of about 1.5, if the matrix element is estimated from \(dE_1/dL\).
- For roughness varying slowly over the width \(L\), the nonlinearity of \(E_1(L)\) would raise the variance of the level by 12%. Here \(\Lambda<L\), so this local estimate does not apply; the second-order ratio above is the relevant measure.
- Acoustic phonons alone, with a deformation potential of 12 eV, density 2330 kg/m³ and sound velocity 9000 m/s, limit the mobility to about 1300 cm²/Vs. This value scales as the inverse square of the deformation potential: 9 eV would give about 2300 and 14.6 eV about 870 cm²/Vs. Their rate is also independent of energy, so in the short-correlation limit the inverse mobilities add, giving about 840 cm²/Vs with two rough walls.

In this first-order model the room-temperature film is thus limited more by phonons than by roughness. The corrections to the roughness mobility pull both ways. The mean narrowing of two rough walls would alone lower it to roughly 1300 cm²/Vs, and the phonon limit to about 1150 cm²/Vs, while finite \(\Lambda\), screening and the soft barrier together would raise it by a factor of about 3 to 5. Multiplied crudely, these estimates still leave phonons ahead. For a real film the order depends on how well \(L\), \(\Delta\) and \(\Lambda\) are known, since the roughness mobility varies as \(L^6/(\Delta\Lambda)^2\). Optical phonons and charged defects, left out here, would lower the mobility further. Between hard walls, other subbands hold about 0.1% of the electrons. Behind the 3.1 eV barrier, the four valleys with their light axis along \(z\) begin at about 181 meV, some 120 meV above the lowest level, and hold about 4%. The level broadening \(\hbar/\tau=1.2\) meV for one rough wall is small against \(k_BT=25.9\) meV.

## Variation 1: confinement by a field

*Replace the well by one hard wall at \(z=0\) and a constant force \(F_0\) pressing the electron against it. How do the masses enter at fixed \(F_0\)?*

The boundary argument again gives a matrix element of magnitude \((\hbar^2/2m_z)\varphi'(0)^2|\Delta_{\mathbf q}|/A\). To find the slope, multiply

\[
-\frac{\hbar^2}{2m_z}\varphi''+F_0z\varphi=E\varphi
\]

by \(\varphi'\) and integrate from 0 to \(\infty\). The first term gives \(\hbar^2\varphi'(0)^2/4m_z\). The second gives \(-\tfrac12F_0\int\varphi^2dz=-\tfrac12F_0\), and the right side vanishes. Hence \((\hbar^2/2m_z)\varphi'(0)^2=F_0\): the mean force on the wall balances the applied force, whatever the mass. With \(F\to F_0\) in the rate,

\[
\mu=\frac{e\hbar^3}{\pi F_0^2\Delta^2\Lambda^2\,m_c\,m_d}.
\]

The confinement mass has gone, and an isotropic band now has \(\mu\propto1/m^2\). The cancellation found above belongs to confinement by geometry.

## Variation 2: other valleys and a light mass

*Keep \(L\), \(\Delta\) and \(\Lambda\). What does the boxed formula give for silicon's four other valleys, for the germanium valley along the normal of a (111) film, and for a light isotropic mass?*

In the four silicon valleys the light axis lies along \(z\): \(m_z=0.19\), \(m_c=0.315\) and \(m_d=0.417\), in units of \(m_0\). The mass factor is \(0.19^2/(0.315\times0.417)=0.275\), and \(\mu\simeq58\) cm²/Vs. This is only an order of magnitude, because \(k\Lambda=0.95\) along the heavy in-plane axis at \(E=k_BT\). Between hard walls their subband begins at 317 meV, about 250 meV above the lowest one, so these valleys are almost empty.

For germanium, rough masses of 1.59 and 0.082 \(m_0\) give a factor \((1.59/0.082)^2=376\) and formally \(\mu\simeq79\,000\) cm²/Vs. This number should not be trusted. The same mass ratio makes the second-order spectrum 1.08 times the first-order one, so the Born expansion has failed. A large mass advantage requires smoother walls or a longer \(\Lambda\) before the formula applies.

A light isotropic mass of 0.067 \(m_0\), roughly that of GaAs at its band edge, formally gives the universal 210 cm²/Vs. Its hard-wall energy, however, would be 0.90 eV. Behind a 1 eV barrier with the same mass on both sides, the level drops to 0.33 eV, and the weaker \(dE_1/dL\) raises the estimated mobility 22-fold. These numbers assume a parabolic band, which GaAs does not have this far above its band edge, so they show only the trend. For light electrons in wells this narrow, penetration into the barrier destroys the mass independence.

## Computed values

```
TESTS (ratio of numerical result to formula)
strip gap / (force*amplitude): 0.99953 1.00001 0.99987
second-order wall shift: 1.0001 1.0003
golden-rule sum: 0.9997
Boltzmann/closed, min and max: 1.00002 1.00081
coefficient of (k Lam)^2: 0.7525
second-order spectrum coefficient (theory 2): 1.976
EXAMPLE INPUT
L, Delta, Lam: 2.5 0.2 1.2 nm
T: 300 K, kT: 25.85 meV, density: 1.0e+12 cm^-2
Si masses: 0.916 0.19; Ge masses: 1.59 0.082 m0
EXAMPLE RESULT, ONE ROUGH WALL
E1: 65.68 meV, wall force: 52.55 meV/nm
S(0): 0.1810 nm^4
tau: 528.3 fs
isotropic band, any mass: 210.4 cm^2/Vs
Si twofold valleys: mass factor 23.24, mu 4891 cm^2/Vs
Si fourfold valleys: mc 0.3147, md 0.4172 m0
Si fourfold: mass factor 0.2750, mu 57.9 cm^2/Vs
Ge (111) valley: mass factor 376.0, mu 79117 cm^2/Vs
Si, two uncorrelated rough walls: 2445 cm^2/Vs
NEGLECTED EFFECTS
thermal k*Lam, Si: 0.431
finite Lam, Si: mu times 1.360
finite Lam, isotropic 0.067 and 0.5 m0: 1.105 2.220
screening, permittivity 11.7 and 3.9: mu times 1.37 2.33
barrier 3.1 eV, oxide mass 0.5 m0: mu times 1.494
light mass 0.067 m0: hard-wall E1 0.898 eV
light mass, barrier 1.0 eV: E1 0.333 eV
light mass, barrier 1.0 eV: mu times 22.0
nonlinear E1(L): level variance times 1.117
second-order/first-order spectrum, Si: 0.268, Ge: 1.077
E1 of fourfold valleys: 316.7 meV
reduced Fermi level (EF-E1)/kT: -1.289
occupation: lowest 99.91 %, second 0.055 %, fourfold 0.030 %
broadening hbar/tau: 1.25 meV
phonon input: 12 eV, 2330 kg/m^3, 9000 m/s
acoustic-phonon mobility: 1289 cm^2/Vs
two rough walls plus acoustic phonons: 844 cm^2/Vs
```
